**PAW Bethe-Salpeter kernels and the Hermitian problem for ω²**

The program tests the reduction (A−B)^{1/2}(A+B)(A−B)^{1/2}Z = ω²Z, with A = Δ + 2V − D^A and B = 2V − D^B. Here Δ holds the pair energies, V is the exchange kernel, and D^A and D^B are the direct kernels with static screened interaction. The model is a five-cell ring with two unequal wells per cell, solved by finite differences in Hartree atomic units. The program asserts that kernels from a complete PAW set match all-electron grid integrals, that A and B are Hermitian, and that the reduced spectrum equals that of the conventional non-Hermitian problem. It also asserts that the lowest solution at one finite q satisfies the linearized density-matrix equation projected onto the retained occupied and empty bands, that the reduction fails under a magnetic flux of 0.3 rad per cell, and that the one-centre Coulomb identity holds in three dimensions for l = 0, 1, 2. The output gives a lowest singlet of 1.188342 Ha at that q, 0.067 mHa below the Tamm-Dancoff value. This energy belongs to the five-cell ring with the stated grid and two empty bands, and it falls strongly as cells are added, because the interaction between charged sheets grows linearly with distance and its ring average is removed. Omitting all augmentation shifts this energy by about 60 mHa, while smooth-only screening shifts it by about 0.0015 mHa. Both shifts depend on the smoothing. The first also grows with the number of cells, and the second also depends, even in sign, on the shape of the compensation charge.

## Numerical check

```python
"""Bethe-Salpeter kernels from PAW-augmented pair densities, and the
reduction of the full problem to a Hermitian one for squared frequencies.

Result under test (Hartree atomic units, closed shell, static W):
  A = gap + 2 V - DA,  B = 2 V - DB   (both Hermitian),
  (A-B)^(1/2) (A+B) (A-B)^(1/2) Z = omega^2 Z.
V  : exchange kernel, bare Coulomb between pair densities conj(i)*a
DA : direct kernel, screened W between conj(b)*a and conj(j)*i
DB : direct coupling kernel, W between j*a and i*b
i,j are occupied and a,b empty Bloch orbitals.
Model: ring of cells, two different wells per cell, finite differences;
charges are uniform over a cross-section, so v solves the 1D Poisson
equation. Orbitals are vectors of unit length on the grid points.
"""
import numpy as np
from scipy.constants import physical_constants

HA_EV = physical_constants["Hartree energy in eV"][0]
n_k, n_cell, h, area = 5, 60, 0.1, 80.0
n_val, n_con = 2, 2
a_cell = n_cell * h
n_grid = n_k * n_cell
centres, depths, width = (15, 39), (5.0, 3.5), 0.3
offsets = np.arange(-9, 10)
n_seg = len(offsets)
x_seg = h * offsets
x_cell = h * np.arange(n_cell)
potential = np.zeros(n_cell)
for c, depth in zip(centres, depths):
    d = (x_cell - h * c + a_cell / 2) % a_cell - a_cell / 2
    potential -= depth * np.exp(-(d / width) ** 2)

# periodic Laplacian and Coulomb kernel of the ring (zero-average potential)
eye = np.eye(n_grid)
lap = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / h**2
mean = np.ones((n_grid, n_grid)) / n_grid
v_ring = 4 * np.pi / (area * h) * (np.linalg.inv(-lap + mean) - mean)
v_free = -2 * np.pi * abs(x_seg[:, None] - x_seg[None, :]) / area

n_o, n_u = n_k * n_val, n_k * n_con
OCC = np.arange(n_o)
VIR = n_o + np.arange(n_u)
OCC_CONJ = n_o + n_u + np.arange(n_o)


def pairs(left, right):
    return np.repeat(left, len(right)), np.tile(right, len(left))


VC, CC, VV = pairs(OCC, VIR), pairs(VIR, VIR), pairs(OCC, OCC)
XC = pairs(OCC_CONJ, VIR)
i_of, a_of = VC[0], VC[1] - n_o
q_of = (a_of // n_con - i_of // n_val) % n_k


def bloch_orbitals(flux):
    """Energies and ring orbitals; flux is a phase per cell breaking T."""
    e_all, u_all = [], []
    x_ring = h * np.arange(n_grid)
    for k in range(n_k):
        theta = 2 * np.pi * k / n_k + flux
        ham = np.diag(potential + 1 / h**2).astype(complex)
        hop = -0.5 / h**2
        ham += hop * (np.eye(n_cell, k=1) + np.eye(n_cell, k=-1))
        ham[0, -1] = hop * np.exp(-1j * theta)
        ham[-1, 0] = hop * np.exp(1j * theta)
        e, u = np.linalg.eigh(ham)
        phase = np.exp(1j * theta * np.arange(n_k)) / np.sqrt(n_k)
        ring = np.array([np.kron(phase, u[:, m])
                         for m in range(n_val + n_con)])
        e_all.append(e[:n_val + n_con])
        u_all.append(ring * np.exp(-1j * flux * x_ring / a_cell))
    e_all, u_all = np.array(e_all), np.array(u_all)
    occ = u_all[:, :n_val].reshape(n_o, n_grid)
    vir = u_all[:, n_val:].reshape(n_u, n_grid)
    return (e_all[:, :n_val].ravel(), e_all[:, n_val:].ravel(),
            np.vstack([occ, vir, occ.conj()]))


def assemble(bare, screened):
    """Exchange V, direct DA and coupling DB in the order (i,a),(j,b)."""
    n_t = n_o * n_u
    exch = bare(VC, VC)
    d_a = screened(CC, VV).reshape(n_u, n_u, n_o, n_o)
    d_b = screened(XC, XC).reshape(n_o, n_u, n_o, n_u)
    return (exch, d_a.transpose(3, 1, 2, 0).reshape(n_t, n_t),
            d_b.transpose(2, 1, 0, 3).reshape(n_t, n_t))


def reduced(a_mat, b_mat):
    """Frequencies, vectors X and Y from the squared Hermitian problem."""
    e, u = np.linalg.eigh(a_mat - b_mat)
    root = (u * np.sqrt(e)) @ u.conj().T
    inv_root = (u / np.sqrt(e)) @ u.conj().T
    w2, z = np.linalg.eigh(root @ (a_mat + b_mat) @ root)
    w = np.sqrt(w2)
    plus, minus = root @ z / np.sqrt(w), inv_root @ z * np.sqrt(w)
    return w, (plus + minus) / 2, (plus - minus) / 2


def all_electron(flux):
    """Grid kernels and the spectrum of the conventional full problem."""
    e_v, e_c, orb = bloch_orbitals(flux)
    gap = e_c[a_of] - e_v[i_of]
    occ, vir = orb[OCC], orb[VIR]
    m = occ[i_of].conj() * vir[a_of]
    part = (m.T / gap) @ m.conj()
    chi0 = -2 * (part + part.conj()).real
    w_grid = np.linalg.solve(eye - v_ring @ chi0, v_ring)

    def element(kernel):
        def f(p, q):
            left = orb[p[0]].conj() * orb[p[1]]
            right = orb[q[0]].conj() * orb[q[1]]
            return left.conj() @ kernel @ right.T
        return f
    kern = assemble(element(v_ring), element(w_grid))
    a_mat = np.diag(gap) + 2 * kern[0] - kern[1]
    # conventional antiresonant basis i(r) conj(a(r')), no use of T
    left = (vir.conj()[:, None] * occ[None]).reshape(-1, n_grid)
    direct = (left @ w_grid @ left.T).reshape(n_u, n_o, n_u, n_o)
    direct = direct.transpose(3, 0, 1, 2).reshape(len(gap), len(gap))
    b_conv = 2 * m.conj() @ v_ring @ m.conj().T - direct
    full = np.block([[a_mat, b_conv], [-b_conv.conj(), -a_mat.conj()]])
    ev = np.linalg.eigvals(full)
    assert abs(ev.imag).max() < 1e-7
    positive = np.sort(ev.real[ev.real > 0])
    return e_v, e_c, orb, gap, w_grid, kern, positive, part


e_v, e_c, orb, gap, w_grid, kern_ae, w_conv, part = all_electron(0.0)
V, DA, DB = kern_ae
A, B = np.diag(gap) + 2 * V - DA, 2 * V - DB

# orbitals solve the ring problem; the static response is always real, and
# time inversion makes its resonant half real by itself
ham_ring = -0.5 * lap + np.diag(np.tile(potential, n_k))
res = orb[:n_o + n_u] @ ham_ring \
    - np.concatenate([e_v, e_c])[:, None] * orb[:n_o + n_u]
assert abs(res).max() < 1e-9
assert abs(part.imag).max() < 1e-10
assert abs(w_grid - w_grid.T).max() < 1e-10

# Hermiticity, momentum conservation, definiteness
herm = max(abs(A - A.conj().T).max(), abs(B - B.conj().T).max())
other_q = q_of[:, None] != q_of[None, :]
leak = max(abs(A[other_q]).max(), abs(B[other_q]).max())
assert herm < 1e-10 and leak < 1e-10
min_minus = np.linalg.eigvalsh(A - B)[0]
min_plus = np.linalg.eigvalsh(A + B)[0]
assert min_minus > 0 and min_plus > 0

# reduced spectrum against the conventional non-Hermitian one
w_red = reduced(A, B)[0]
assert len(w_conv) == len(w_red)
dev_t = abs(w_conv - w_red).max()
assert dev_t < 1e-8

# the same reduction must fail when a flux breaks time inversion
flux = 0.3
_, _, _, gap_f, _, (v_f, da_f, db_f), w_conv_f, _ = all_electron(flux)
w_red_f = reduced(np.diag(gap_f) + 2 * v_f - da_f, 2 * v_f - db_f)[0]
dev_flux = abs(w_conv_f - w_red_f).max()
assert dev_flux > 1e-7

# one finite momentum transfer: put the lowest solution back into the
# projected linearized equation of motion of the density matrix
sel = np.where(q_of == 1)[0]
block = np.ix_(sel, sel)
w_q, X_q, Y_q = reduced(A[block], B[block])
X, Y, omega = X_q[:, 0], Y_q[:, 0], w_q[0]
norm = np.vdot(X, X).real - np.vdot(Y, Y).real
assert abs(norm - 1) < 1e-10
occ, vir = orb[OCC], orb[VIR]
o_t, u_t = occ[i_of[sel]], vir[a_of[sel]]
d_rho = (u_t.T * X) @ o_t.conj() + (o_t.conj().T * Y) @ u_t
rho0 = occ.T @ occ.conj()
field = np.diag(2 * v_ring @ np.diag(d_rho)) - w_grid * d_rho
motion = (ham_ring @ d_rho - d_rho @ ham_ring
          + field @ rho0 - rho0 @ field - omega * d_rho)
eom = max(abs(vir.conj() @ motion @ occ.T).max(),
          abs(occ.conj() @ motion @ vir.T).max())
assert eom < 1e-9
w_tda = np.linalg.eigvalsh(A[block])[0]
w_trip = reduced((A - 2 * V)[block], (B - 2 * V)[block])[0][0]
assert omega <= w_tda + 1e-12

# ---------------- PAW construction ----------------
# smoothing map: two edge points on each side fixed, curvature penalized
d2 = np.array([np.eye(n_seg)[j] - 2 * np.eye(n_seg)[j + 1]
               + np.eye(n_seg)[j + 2] for j in range(n_seg - 2)])
inner, edge = np.arange(2, n_seg - 2), np.array([0, 1, n_seg - 2, n_seg - 1])
penalty = 0.02 / h**4
green = np.linalg.inv(np.eye(len(inner))
                      + penalty * d2[:, inner].T @ d2[:, inner])
smoother = np.eye(n_seg)
smoother[np.ix_(inner, inner)] = green
smoother[np.ix_(inner, edge)] = \
    -penalty * green @ d2[:, inner].T @ d2[:, edge]
window = (1 - (offsets / 10.0) ** 2) ** 2
powers = np.array([x_seg**0, x_seg, x_seg**2])
shape = (window * powers).T @ np.linalg.inv((window * powers) @ powers.T)


def partial_waves(v_seg, n_energy):
    """Both solutions at each energy; None gives a complete set."""
    if n_energy is None:
        return np.eye(n_seg)
    lo, hi = e_v.min(), e_c.max()
    energies = [(lo + hi) / 2] if n_energy == 1 \
        else np.linspace(lo, hi, n_energy)
    cols = []
    for energy in energies:
        for start in ((1.0, 0.0), (0.0, 1.0)):
            u = np.zeros(n_seg)
            u[:2] = start
            for j in range(1, n_seg - 1):
                u[j + 1] = (2 * u[j] - u[j - 1]
                            + 2 * h**2 * (v_seg[j] - energy) * u[j])
            cols.append(u / np.linalg.norm(u))
    return np.linalg.qr(np.array(cols).T)[0]


def paw_setup(n_energy):
    """Pseudo orbitals, site coefficients, compensation, tensor C."""
    transform, sites = np.eye(n_grid), []
    for c in centres:
        phi = partial_waves(potential[c + offsets], n_energy)
        soft = smoother @ phi
        root_w = np.sqrt(window)
        proj = np.linalg.pinv(root_w[:, None] * soft) * root_w
        prod = (phi[:, :, None] * phi[:, None, :]).reshape(n_seg, -1)
        prod_s = (soft[:, :, None] * soft[:, None, :]).reshape(n_seg, -1)
        comp = shape @ (powers @ (prod - prod_s))
        aug = prod_s + comp
        tensor = prod.T @ v_free @ prod - aug.T @ v_free @ aug
        for cell in range(n_k):
            idx = cell * n_cell + c + offsets
            transform[np.ix_(idx, idx)] += (phi - soft) @ proj
            sites.append((idx, proj, comp, tensor))
    pseudo = np.linalg.solve(transform, orb.T).T
    return pseudo, [(idx, pseudo[:, idx] @ proj.T, comp, tensor)
                    for idx, proj, comp, tensor in sites]


def paw_density(setup, p, compensate=True):
    pseudo, sites = setup
    dens = pseudo[p[0]].conj() * pseudo[p[1]]
    occup = []
    for idx, coef, comp, _ in sites:
        d = (coef[p[0]].conj()[:, :, None] * coef[p[1]][:, None, :])
        d = d.reshape(len(p[0]), -1)
        if compensate:
            dens[:, idx] += d @ comp.T
        occup.append(d)
    return dens, occup


def paw_coulomb(setup, mode):
    """mode: full, smooth (no one-centre terms), none (no augmentation)."""
    def f(p, q):
        r_p, d_p = paw_density(setup, p, mode != "none")
        r_q, d_q = paw_density(setup, q, mode != "none")
        out = r_p.conj() @ v_ring @ r_q.T
        if mode == "full":
            for site, dp, dq in zip(setup[1], d_p, d_q):
                out = out + dp.conj() @ site[3] @ dq.T
        return out
    return f


def paw_kernels(setup, bare_mode, screen_mode):
    bare = paw_coulomb(setup, bare_mode)
    scr = paw_coulomb(setup, screen_mode)
    inverse = np.linalg.inv(np.diag(gap) / 4 + scr(VC, VC))

    def screened(p, q):
        return bare(p, q) - scr(p, VC) @ inverse @ scr(VC, q)
    return assemble(bare, screened)


def lowest(kern):
    a_m = (np.diag(gap) + 2 * kern[0] - kern[1])[block]
    return reduced(a_m, (2 * kern[0] - kern[2])[block])[0][0]


table = []
for n_energy in (1, 2, 3, 4, None):
    setup = paw_setup(n_energy)
    kern = paw_kernels(setup, "full", "full")
    errs = [abs(x - y).max() for x, y in zip(kern, kern_ae)]
    table.append((setup[1][0][1].shape[1], errs, lowest(kern) - omega))
assert max(table[-1][1]) < 1e-9 and abs(table[-1][2]) < 1e-9
assert max(table[3][1]) < 0.1 * max(table[0][1])

# with the complete set: charges restore orthonormality of the orbitals
charge = paw_density(setup, CC)[0].sum(1).reshape(n_u, n_u)
assert abs(charge - np.eye(n_u)).max() < 1e-9
first = (np.array([0]), np.array([0]))
q_pseudo = paw_density(setup, first, False)[0].sum().real
q_comp = paw_density(setup, first)[0].sum().real
w_smooth = lowest(paw_kernels(setup, "full", "smooth"))
w_nocen = lowest(paw_kernels(setup, "smooth", "smooth"))
w_none = lowest(paw_kernels(setup, "none", "none"))
t = 1 * n_u + 2      # upper valence band, k=0 -> lower empty band, k=1
one = (VC[0][t:t + 1], VC[1][t:t + 1])
v_sm = paw_coulomb(setup, "smooth")(one, one)[0, 0].real
v_full = paw_coulomb(setup, "full")(one, one)[0, 0].real

# ------------- three-dimensional one-centre identity -------------
dr, r_c = 0.02, 1.5
r = (np.arange(600) + 0.5) * dr
wt, inside = r**2 * dr, r < r_c
err_3d, outside_3d = 0.0, 0.0
for l in range(3):
    kern_l = 4 * np.pi / (2 * l + 1) * np.minimum.outer(r, r)**l \
        / np.maximum.outer(r, r)**(l + 1)
    g = np.where(inside, r**l * (1 - (r / r_c)**2)**2, 0)
    g /= (wt * r**l * g).sum()
    true = [r**l * np.exp(-r) * (1 - r / 2), r**l * np.exp(-1.5 * r)]
    soft = [np.where(inside, f * (r / r_c)**2, f) for f in true]
    comp = [s + g * (wt * r**l * (f - s)).sum()
            for f, s in zip(true, soft)]

    def coul(f1, f2):
        return (wt * f1) @ kern_l @ (wt * f2)
    ref = coul(*true)
    val = coul(*comp) + coul(*[f * inside for f in true]) \
        - coul(*[f * inside for f in comp])
    err_3d = max(err_3d, abs(val - ref))
    tail = kern_l @ (wt * (true[0] - comp[0]))
    outside_3d = max(outside_3d, abs(tail[~inside]).max())
assert err_3d < 1e-10 and outside_3d < 1e-10

print("MODEL")
print(f"cells (= k points) {n_k}, cell length {a_cell:.1f} bohr, "
      f"grid step {h:.1f} bohr")
print(f"cross-section {area:.0f} bohr^2, well depths {depths[0]:.1f}, "
      f"{depths[1]:.1f} Ha, width {width:.1f} bohr")
print(f"well positions {h*centres[0]:.1f}, {h*centres[1]:.1f} bohr, "
      f"augmentation half-width {x_seg[-1]:.1f} bohr")
print(f"filled bands {n_val}, empty bands {n_con}, "
      f"pairs at one q {len(sel)}, at all q {len(gap)}")
for b in range(n_val):
    print(f"filled band {b+1}: {e_v[b::n_val].min():.5f} to "
          f"{e_v[b::n_val].max():.5f} Ha")
for b in range(n_con):
    print(f"empty band {b+1}: {e_c[b::n_con].min():.5f} to "
          f"{e_c[b::n_con].max():.5f} Ha")
print(f"smallest pair energy, all q: {gap.min():.5f} Ha; "
      f"at example q: {gap[sel].min():.5f} Ha")
print("ONE PAIR (filled band 2, k=0 -> empty band 1, k=1)")
print(f"pair energy {gap[t]:.6f} Ha")
print(f"exchange V: smooth {v_sm:.7f}, one-centre {v_full-v_sm:.7f}, "
      f"sum {v_full:.7f} Ha")
print(f"exchange V, all-electron grid {V[t,t].real:.7f} Ha")
print(f"direct DA {DA[t,t].real:.7f} Ha, DB {DB[t,t].real:.7f} Ha")
print(f"A {A[t,t].real:.7f} Ha, B {B[t,t].real:.7f} Ha")
print(f"lowest orbital, k=0: pseudo charge {q_pseudo:.6f}, "
      f"compensated {q_comp:.6f}")
print("PAW ERRORS (max over V, DA, DB elements; lowest omega), Ha")
for ns, er, dw in table:
    print(f"{ns:2d} waves/site: V {er[0]:.1e} DA {er[1]:.1e} "
          f"DB {er[2]:.1e} omega {dw:+.1e}")
print("SPECTRUM at q = one fifth of a reciprocal lattice vector")
print(f"lowest singlet, full: {omega:.6f} Ha = {omega*HA_EV:.4f} eV")
print(f"omega squared: {omega**2:.6f} Ha^2")
print(f"lowest singlet, Tamm-Dancoff: {w_tda:.6f} Ha "
      f"= {w_tda*HA_EV:.4f} eV")
print(f"Tamm-Dancoff minus full: {(w_tda-omega)*1000:.4f} mHa")
print(f"lowest triplet, full: {w_trip:.6f} Ha = {w_trip*HA_EV:.4f} eV")
print(f"X norm {np.vdot(X,X).real:.7f}, Y norm {np.vdot(Y,Y).real:.7f}")
print(f"omega shift, smooth-only screening: "
      f"{(w_smooth-omega)*1000:+.5f} mHa")
print(f"omega shift, no one-centre terms at all: "
      f"{(w_nocen-omega)*1000:+.5f} mHa")
print(f"omega shift, no augmentation: {(w_none-omega)*1000:+.5f} mHa")
print("CHECKS")
print(f"smallest eigenvalue A-B {min_minus:.5f}, A+B {min_plus:.5f} Ha")
print(f"Hermiticity defect {herm:.1e} Ha, coupling between q {leak:.1e} Ha")
print(f"reduced vs conventional spectrum: {dev_t:.1e} Ha")
print(f"same with flux phase {flux:.1f} rad per cell: {dev_flux:.1e} Ha")
print(f"projected equation-of-motion residual {eom:.1e} Ha")
print(f"3D one-centre identity, l=0,1,2: error {err_3d:.1e} Ha, "
      f"outer potential {outside_3d:.1e} Ha")
print("PASS")
```

Output:

```
MODEL
cells (= k points) 5, cell length 6.0 bohr, grid step 0.1 bohr
cross-section 80 bohr^2, well depths 5.0, 3.5 Ha, width 0.3 bohr
well positions 1.5, 3.9 bohr, augmentation half-width 0.9 bohr
filled bands 2, empty bands 2, pairs at one q 20, at all q 100
filled band 1: -1.68791 to -1.68678 Ha
filled band 2: -0.95802 to -0.95036 Ha
empty band 1: 0.41493 to 0.54484 Ha
empty band 2: 1.01547 to 1.47585 Ha
smallest pair energy, all q: 1.36529 Ha; at example q: 1.36824 Ha
ONE PAIR (filled band 2, k=0 -> empty band 1, k=1)
pair energy 1.405644 Ha
exchange V: smooth 0.0021531, one-centre 0.0000059, sum 0.0021590 Ha
exchange V, all-electron grid 0.0021590 Ha
direct DA -0.0017737 Ha, DB 0.0020870 Ha
A 1.4117357 Ha, B 0.0022310 Ha
lowest orbital, k=0: pseudo charge 0.675520, compensated 1.000000
PAW ERRORS (max over V, DA, DB elements; lowest omega), Ha
 2 waves/site: V 5.7e-05 DA 3.3e-03 DB 5.6e-05 omega -1.6e-03
 4 waves/site: V 2.3e-06 DA 5.4e-05 DB 2.2e-06 omega -1.1e-04
 6 waves/site: V 6.3e-09 DA 2.6e-07 DB 6.1e-09 omega +5.6e-07
 8 waves/site: V 2.2e-11 DA 3.1e-10 DB 2.1e-11 omega -4.2e-10
19 waves/site: V 4.0e-16 DA 8.5e-15 DB 3.9e-16 omega -1.0e-14
SPECTRUM at q = one fifth of a reciprocal lattice vector
lowest singlet, full: 1.188342 Ha = 32.3364 eV
omega squared: 1.412156 Ha^2
lowest singlet, Tamm-Dancoff: 1.188408 Ha = 32.3382 eV
Tamm-Dancoff minus full: 0.0667 mHa
lowest triplet, full: 1.169361 Ha = 31.8199 eV
X norm 1.0000263, Y norm 0.0000263
omega shift, smooth-only screening: +0.00147 mHa
omega shift, no one-centre terms at all: -0.05971 mHa
omega shift, no augmentation: +60.26562 mHa
CHECKS
smallest eigenvalue A-B 1.17664, A+B 1.17856 Ha
Hermiticity defect 3.1e-17 Ha, coupling between q 1.3e-14 Ha
reduced vs conventional spectrum: 4.0e-14 Ha
same with flux phase 0.3 rad per cell: 2.6e-06 Ha
projected equation-of-motion residual 3.8e-14 Ha
3D one-centre identity, l=0,1,2: error 3.6e-15 Ha, outer potential 3.2e-17 Ha
PASS
```
